# Why a weak attraction binds above a Fermi sea, not in vacuum: a numerical check

```python
"""
Result under test: a weak short-range attraction binds two particles above a
Fermi sea, but in 3D vacuum only beyond a finite strength. The reason is the
density of states at threshold: nonzero above the sea, zero in vacuum.

Hartree atomic units (hbar = m = 1). Symbols:
  g        strength of the separable attraction -g/volume (hartree bohr^3)
  W        single-particle energy up to which the attraction acts
  e_fermi  Fermi energy of the inert sea; states below it are blocked
  xi       single-particle energy measured from threshold
  B        binding energy measured from the lowest free-pair energy
  A        3D density of states per spin and volume is A*sqrt(energy)
  V0, a    depth and range of a Gaussian well -V0*exp(-r^2/a^2)
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

HARTREE_MEV = 1000 * physical_constants["Hartree energy in eV"][0]
A = 1 / (np.sqrt(2) * np.pi**2)
W = 0.5
e_fermi = 0.125
g_c = 1 / (A * np.sqrt(W))


def threshold_mesh(length, points=300, depth=36.0):
    """Quadrature on (0, length), logarithmically dense near zero."""
    node, weight = np.polynomial.legendre.leggauss(points)
    x = length * np.exp(0.5 * depth * (node - 1))
    return x, 0.5 * depth * weight * x


def separable_levels(dos, width, strength):
    """Pair levels from threshold, by diagonalizing the Hamiltonian."""
    xi, weight = threshold_mesh(width)
    v = np.sqrt(dos(xi) * weight)
    return np.linalg.eigvalsh(np.diag(2 * xi) - strength * np.outer(v, v))


def vacuum_dos(xi):
    return A * np.sqrt(xi)


def sea_levels(fermi, strength):
    return separable_levels(lambda xi: A * np.sqrt(fermi + xi),
                            W - fermi, strength)


def vacuum_integral(B):
    return A * (np.sqrt(W) - np.sqrt(B / 2) * np.arctan(np.sqrt(2 * W / B)))


def sea_integral(B, fermi):
    c, top, bottom = np.sqrt(fermi - B / 2), np.sqrt(W), np.sqrt(fermi)
    gap = (B / 2) / (bottom + c)  # bottom - c without cancellation
    log_term = np.log((top - c) * (bottom + c) / ((top + c) * gap))
    return A * (top - bottom + 0.5 * c * log_term)


def sea_binding(fermi, strength):
    log_B = brentq(lambda y: sea_integral(np.exp(y), fermi) - 1 / strength,
                   np.log(1e-18), np.log(1.9 * fermi), xtol=1e-13)
    return np.exp(log_B)


def sea_weak_law(fermi, ratio):
    s = np.sqrt(W / fermi)
    return (8 * fermi * (s - 1) / (s + 1)
            * np.exp(2 * (s - 1) - 2 * s / ratio))


# Density of states: count plane waves in a periodic cube of unit side.
radius = 60
n2 = np.arange(-radius, radius + 1) ** 2
count = np.count_nonzero(n2[:, None, None] + n2[None, :, None]
                         + n2[None, None, :] <= radius**2)
energy_top = 0.5 * (2 * np.pi * radius) ** 2
count_from_dos = quad(vacuum_dos, 0, energy_top)[0]
assert abs(count / count_from_dos - 1) < 5e-3

print(f"cutoff W = {W} hartree")
print(f"Fermi energy = {e_fermi} hartree")
print(f"DOS coefficient A = {A:.5f} hartree^-1.5 bohr^-3")
print(f"DOS at Fermi level = {A*np.sqrt(e_fermi):.5f} /(hartree bohr^3)")
print(f"plane waves counted / from DOS = {count/count_from_dos:.4f}")
print(f"critical vacuum strength g_c = {g_c:.4f} hartree bohr^3")

# Vacuum: no level below zero under g_c, one level above it.
for ratio in (0.2, 0.5, 0.8, 0.99):
    assert separable_levels(vacuum_dos, W, ratio * g_c)[0] > -1e-12
for ratio in (1.001, 1.25):
    levels = separable_levels(vacuum_dos, W, ratio * g_c)
    B = -levels[0]
    assert B > 1e-8 and levels[1] > -1e-12
    assert abs(vacuum_integral(B) * ratio * g_c - 1) < 1e-7
    print(f"vacuum, g/g_c = {ratio}: B = {B:.4e} hartree")
    if ratio == 1.001:
        near_law = 8 * W / np.pi**2 * (1 - 1 / ratio) ** 2
        assert abs(near_law / B - 1) < 5e-3
        print(f"  near-threshold law: B = {near_law:.4e} hartree")
print("vacuum, g/g_c = 0.2, 0.5, 0.8, 0.99: no bound state")

# Same attraction above the sea: one bound state at every strength.
for ratio in (0.8, 0.5, 0.3, 0.2):
    levels = sea_levels(e_fermi, ratio * g_c)
    B = -levels[0]
    assert B > 0 and levels[1] > -1e-12
    assert abs(sea_binding(e_fermi, ratio * g_c) / B - 1) < 1e-4
    weak = sea_weak_law(e_fermi, ratio)
    if ratio <= 0.3:
        assert abs(weak / B - 1) < 1e-3
    print(f"sea, g/g_c = {ratio}: B = {B:.4e} hartree")
    print(f"  weak-coupling law: {weak:.4e} hartree")
    if ratio == 0.5:
        print(f"  g = {ratio*g_c:.4f} hartree bohr^3")
        print(f"  B = {B*HARTREE_MEV:.2f} meV")
        print(f"  pair energy 2*e_fermi - B = {2*e_fermi-B:.6f} hartree")

# Thinning the sea at fixed g below g_c must lead back to no binding.
previous = np.inf
for fermi in (0.125, 0.03125, 0.0078125):
    B = -sea_levels(fermi, 0.5 * g_c)[0]
    assert abs(sea_binding(fermi, 0.5 * g_c) / B - 1) < 1e-4
    assert 0 < B < 0.01 * previous
    previous = B
    print(f"g/g_c = 0.5, e_fermi = {fermi} hartree: B = {B:.3e} hartree")

# Contribution of each energy decade to g_c times the integral at B = 0.
sea_parts, vacuum_parts = [], []
for power in (-3, -4, -5):
    low, high = 10.0**power, 10.0 ** (power + 1)
    sea_parts.append(g_c * quad(
        lambda x: A * np.sqrt(e_fermi + x) / (2 * x), low, high)[0])
    vacuum_parts.append(g_c * quad(
        lambda x: vacuum_dos(x) / (2 * x), low, high)[0])
    print(f"decade 1e{power}..1e{power+1} hartree: "
          f"sea {sea_parts[-1]:.4f}, vacuum {vacuum_parts[-1]:.4f}")
decade_law = g_c * A * np.sqrt(e_fermi) * np.log(10) / 2
assert abs(sea_parts[-1] / decade_law - 1) < 1e-3
assert abs(vacuum_parts[0] / vacuum_parts[1] - np.sqrt(10)) < 1e-6
assert abs(vacuum_parts[1] / vacuum_parts[2] - np.sqrt(10)) < 1e-6
print(f"constant-DOS value per decade = {decade_law:.4f}")

# Control: constant density of states with no sea (2D vacuum).
dos_2d = 1 / (2 * np.pi)
coupling = 0.3
B_flat = -separable_levels(lambda x: dos_2d + 0 * x, W,
                           coupling / dos_2d)[0]
B_flat_law = 2 * W / np.expm1(2 / coupling)
assert abs(B_flat / B_flat_law - 1) < 1e-6
print(f"2D vacuum, N*g = {coupling}: B = {B_flat:.4e} hartree")

# A thin shell above the 3D sea is well described by a constant density.
shell, coupling = 0.00125, 0.5
B_shell = -separable_levels(lambda x: A * np.sqrt(e_fermi + x), shell,
                            coupling / (A * np.sqrt(e_fermi)))[0]
B_shell_law = 2 * shell / np.expm1(2 / coupling)
assert abs(B_shell / B_shell_law - 1) < 1e-2
print(f"shell {shell} hartree, N*g = {coupling}: B = {B_shell:.4e} hartree")
print(f"  constant-DOS formula: {B_shell_law:.4e} hartree")

# Gaussian well: critical vacuum depth from the zero-energy radial equation.
a = 2.0
k_fermi = np.sqrt(2 * e_fermi)


def outer_slope(V0):
    solution = solve_ivp(
        lambda r, u: [u[1], -V0 * np.exp(-((r / a) ** 2)) * u[0]],
        (0, 8 * a), [0.0, 1.0], rtol=1e-9, atol=1e-11)
    return solution.y[1, -1]


V_c = brentq(outer_slope, 0.4, 1.0, xtol=1e-9)


def gaussian_level(V0, k_blocked):
    """Lowest s-wave pair level from threshold, in momentum space."""
    x, weight = threshold_mesh(6.0)
    k = k_blocked + x
    kernel = (a / np.sqrt(np.pi)
              * np.exp(-(k[:, None]**2 + k[None, :]**2) * a**2 / 4)
              * np.sinh(np.outer(k, k) * a**2 / 2))
    root = np.sqrt(weight)
    H = np.diag(x * (x + 2 * k_blocked)) - V0 * kernel * np.outer(root, root)
    return np.linalg.eigvalsh(H)[0]


assert gaussian_level(0.5 * V_c, 0.0) > -1e-10
assert gaussian_level(0.97 * V_c, 0.0) > -1e-10
assert gaussian_level(1.03 * V_c, 0.0) < -1e-6
print(f"Gaussian well: range a = {a} bohr, k_F = {k_fermi:.3f} bohr^-1")
print(f"  critical vacuum depth V_c = {V_c:.4f} hartree")
gaussian_B = {}
for ratio in (0.5, 0.25, 0.2):
    gaussian_B[ratio] = -gaussian_level(ratio * V_c, k_fermi)
    assert gaussian_B[ratio] > 1e-11
    print(f"  sea, V0/V_c = {ratio}: B = {gaussian_B[ratio]:.3e} hartree")
slope = (np.log(gaussian_B[0.2] / gaussian_B[0.25])
         / (1 / (0.2 * V_c) - 1 / (0.25 * V_c)))
u_fermi = a / (2 * np.sqrt(np.pi)) * (1 - np.exp(-(k_fermi * a) ** 2))
slope_law = -2 * k_fermi / u_fermi
assert abs(slope / slope_law - 1) < 0.05  # finite-strength corrections
print(f"  d(ln B)/d(1/V0): computed {slope:.3f} hartree")
print(f"  weak-coupling limit: {slope_law:.3f} hartree")

print("PASS")
```

Output:

```
cutoff W = 0.5 hartree
Fermi energy = 0.125 hartree
DOS coefficient A = 0.07164 hartree^-1.5 bohr^-3
DOS at Fermi level = 0.02533 /(hartree bohr^3)
plane waves counted / from DOS = 0.9992
critical vacuum strength g_c = 19.7392 hartree bohr^3
vacuum, g/g_c = 1.001: B = 4.0480e-07 hartree
  near-threshold law: B = 4.0448e-07 hartree
vacuum, g/g_c = 1.25: B = 1.9505e-02 hartree
vacuum, g/g_c = 0.2, 0.5, 0.8, 0.99: no bound state
sea, g/g_c = 0.8: B = 1.5227e-02 hartree
  weak-coupling law: 1.6596e-02 hartree
sea, g/g_c = 0.5: B = 8.1860e-04 hartree
  weak-coupling law: 8.2625e-04 hartree
  g = 9.8696 hartree bohr^3
  B = 22.28 meV
  pair energy 2*e_fermi - B = 0.249181 hartree
sea, g/g_c = 0.3: B = 3.9887e-06 hartree
  weak-coupling law: 3.9891e-06 hartree
sea, g/g_c = 0.2: B = 5.0767e-09 hartree
  weak-coupling law: 5.0767e-09 hartree
g/g_c = 0.5, e_fermi = 0.125 hartree: B = 8.186e-04 hartree
g/g_c = 0.5, e_fermi = 0.03125 hartree: B = 6.806e-06 hartree
g/g_c = 0.5, e_fermi = 0.0078125 hartree: B = 7.403e-10 hartree
decade 1e-3..1e-2 hartree: sea 0.5845, vacuum 0.0967
decade 1e-4..1e-3 hartree: sea 0.5765, vacuum 0.0306
decade 1e-5..1e-4 hartree: sea 0.5757, vacuum 0.0097
constant-DOS value per decade = 0.5756
2D vacuum, N*g = 0.3: B = 1.2743e-03 hartree
shell 0.00125 hartree, N*g = 0.5: B = 4.6863e-05 hartree
  constant-DOS formula: 4.6643e-05 hartree
Gaussian well: range a = 2.0 bohr, k_F = 0.500 bohr^-1
  critical vacuum depth V_c = 0.6710 hartree
  sea, V0/V_c = 0.5: B = 2.114e-04 hartree
  sea, V0/V_c = 0.25: B = 4.731e-08 hartree
  sea, V0/V_c = 0.2: B = 7.180e-10 hartree
  d(ln B)/d(1/V0): computed -2.810 hartree
  weak-coupling limit: -2.804 hartree
PASS
```
